# Radiative exchange from surface currents: a trace formula with error analysis

## Radiative exchange as a trace over surface currents

Take two long parallel wires in vacuum: a rounded square of half-width 0.8 µm and an ellipse with half-axes 0.6 and 1.0 µm, separated by about 0.5 µm. Both have permittivity $-5.798+1.233i$ at the wavenumber 330 cm$^{-1}$. For fields varying along the wires as $e^{ik_zz}$, with $k_z=1.5$ µm$^{-1}$, the photon transmission can be found by filling the first wire with 1728 fluctuating dipoles and adding the power each delivers to the second. With each outline replaced by a 32-panel polygon of equal area, the result is $7.6265\times10^{-2}$. A trace of surface matrices, from a system of 256 surface unknowns and with no dipole anywhere, gives $7.6275\times10^{-2}$ for the same polygons; the smooth shapes give a value about 1% lower. Yet the matrix that replaces the dipoles in this trace is not their correlation matrix: the trace of the latter is only 0.490 of the trace of the former. Two different matrices give the same heat flow, and the reason is also the key to the numerical error.

### Fields and surface unknowns

The bodies are homogeneous, isotropic, local, nonmagnetic and lossy, and each has a uniform temperature. Fields are peak phasors with time factor $e^{-i\omega t}$. With $k_0=\omega/c$ and vacuum impedance $Z_0$, the magnetic field and electric current are multiplied by $Z_0$, so that

$$\nabla\times E=ik_0H-M,\qquad \nabla\times H=-ik_0\varepsilon E+J .$$

Let $g_r$ be the outgoing or decaying Green function of $-\nabla^2-\varepsilon_rk_0^2$. In an unbounded medium $r$, currents $\xi=(J,M)$ produce the field $\phi=(E,H)=\Gamma_r\xi$:

$$E=ik_0\Big(1+\frac{\nabla\nabla\cdot}{\varepsilon_rk_0^2}\Big)\!\int g_rJ-\nabla\times\!\int g_rM,$$
$$H=ik_0\varepsilon_r\Big(1+\frac{\nabla\nabla\cdot}{\varepsilon_rk_0^2}\Big)\!\int g_rM+\nabla\times\!\int g_rJ .$$

On each surface, with outward normal $n$, define $J=n\times H$ and $M=-n\times E$. These are the field jumps that arise if the outside field is kept and the inside field is set to zero. Placed in unbounded vacuum, they therefore reproduce the true outside field. With reversed sign, and in unbounded medium $r$, they reproduce the inside field and give zero outside. If volume currents $j$ fluctuate in body 1,

$$\phi_{\rm out}=\Gamma_0(\xi_1+\xi_2),\quad \phi_{\rm in,1}=\Gamma_1j-\Gamma_1\xi_1,\quad \phi_{\rm in,2}=-\Gamma_2\xi_2 .$$

Tangential fields are continuous. On surface 1 this gives $\Gamma_0(\xi_1+\xi_2)+\Gamma_1\xi_1=\Gamma_1j$, and on surface 2 $\Gamma_0(\xi_1+\xi_2)+\Gamma_2\xi_2=0$. The first operator is a limit from outside and the second a limit from inside. Each equals its principal value plus or minus half the same jump, so the jumps cancel and principal values suffice.

Expand $\xi=\sum_nx_nf_n$ and test with $f_m^*$. With $(G_r)_{mn}=\int f_m^*\cdot\Gamma_rf_n$ and $s_m=\int f_m^*\cdot\Gamma_1j$,

$$x=Ws,\qquad W=(G_0+G_1+G_2)^{-1},$$

where $G_1$ and $G_2$ act on their own surfaces. The currents on body 2 are $x_2=W_{21}s$.

### Absorbed power

The power entering body 2 satisfies $Z_0P_2=-\tfrac12{\rm Re}\oint n\cdot(E\times H^*)$. From the definitions, $E_t=n\times M$ and $H_t=-n\times J$, and $(n\times M)\times(n\times J^*)=n\,[n\cdot(M\times J^*)]$. Hence

$$Z_0P_2=\tfrac12{\rm Re}\oint n\cdot(M\times J^*). \tag{1}$$

A second form uses $J^*\!\cdot E=(n\times H^*)\cdot E=-n\cdot(E\times H^*)$ and $M^*\!\cdot H=-n\cdot(E^*\times H)$. Their real parts are equal, so ${\rm Re}\oint(J^*\!\cdot E+M^*\!\cdot H)=4Z_0P_2$. The field $-\Gamma_2\xi_2$ is the true field just inside and zero just outside; its principal value is the mean, half the true field. Therefore $-{\rm Re}\,x_2^\dagger G_2x_2=2Z_0P_2$, or

$$Z_0P_2=\tfrac12x_2^\dagger L_2x_2,\qquad L_r=-\tfrac12(G_r+G_r^\dagger). \tag{2}$$

### Thermal sources and the factor 4

A small cell of length $\ell$ and cross-section $A$ has conductance $\sigma A/\ell$, with $\sigma=\omega\varepsilon_0\varepsilon''$. Its mean-square noise current per unit bandwidth $d\omega/2\pi$ is $4\Theta\sigma A/\ell$, where $\Theta=\hbar\omega\,n(\omega,T)$ and $n$ is the Bose occupation. The zero-point part is omitted because it cancels in the exchange. A peak phasor has twice the mean square, and the current density is current over $A$, so $\langle|j|^2\rangle=8\Theta\sigma/(A\ell)$ for each direction. Different cells and directions are uncorrelated.

Scaling the current by $Z_0$ brings in $Z_0^2\sigma=Z_0k_0\varepsilon''$. Let $s^{(i)}(r)$ be the tested field of a unit dipole along $i$ at $r$. Then

$$\langle ss^\dagger\rangle=8\Theta Z_0C_1,\qquad C_1=k_0\varepsilon_1''\int_{V_1}\!\sum_is^{(i)}s^{(i)\dagger}\,dV. \tag{3}$$

Inserting (3) in (2) gives $P_2=\Theta\tau\,d\omega/2\pi$ with

$$\tau=4\,{\rm Tr}[L_2W_{21}C_1W_{21}^\dagger]. \tag{4}$$

The 4 is the Nyquist factor 8 times the $\tfrac12$ of (2). Equation (4) still contains a volume integral.

### Why the volume integral can be removed

Reciprocity for two current sets $a,b$ in one medium reads
$$\int(J_a\cdot E_b-M_a\cdot H_b)=\int(J_b\cdot E_a-M_b\cdot H_a).$$
Let $\Sigma$ reverse the sign of magnetic currents. For a coefficient vector $v$, take as set $a$ the complex-conjugate current with $\Sigma$ applied, written $\Sigma\bar v$, and as set $b$ a unit dipole at $r$. The left side is then $v^\dagger s^{(i)}(r)$ and the right side is $E_i[\Sigma\bar v](r)$, the field in unbounded medium 1. Thus

$$v^\dagger C_1v=k_0\varepsilon_1''\int_{V_1}|E[\Sigma\bar v]|^2dV. \tag{5}$$

For $L_1$, Poynting's theorem in unbounded lossy medium 1 states that the power supplied by a current is all dissipated: $-{\rm Re}\,b^\dagger G_1b=k_0\varepsilon_1''\int|E[b]|^2dV$. Reciprocity between $v$ and $b=\Sigma\bar v$ shows that $b^\dagger G_1b=v^\dagger G_1v$. Hence

$$v^\dagger L_1v=k_0\varepsilon_1''\int_{\rm all}|E[\Sigma\bar v]|^2dV. \tag{6}$$

The matrices differ by the dissipation outside $V_1$. On a flat surface, electric or magnetic sheet currents each give $|E|$ mirror-symmetric about the sheet, so half the dissipation lies on either side. Small basis functions on a smooth surface are close to this case, which accounts for a ratio near one half; 0.490 was found.

The vectors that meet $C_1$ in (4) are special. Since (6) makes $L_2$ non-negative, write $L_2=\sum_ju_ju_j^\dagger$. The trace becomes $\sum_jv_j^\dagger C_1v_j$ with $v_j=W_{21}^\dagger u_j$. Reciprocity gives $G_r^T=\Sigma G_r\Sigma$, hence $W^T=\Sigma W\Sigma$ and

$$\Sigma\bar v_j=\Sigma W_{21}^T\bar u_j=W_{12}\Sigma\bar u_j .$$

For wires, transposition also exchanges $k_z$ and $-k_z$, which does not affect the argument. So $\Sigma\bar v_j$ is a current $\xi_1$ induced on body 1 by an excitation applied at surface 2, with no source in body 1.

For such a current, form a complementary field: $\Gamma_0(\xi_1+\xi_2)$ inside $V_1$, which is filled with vacuum, and $-\Gamma_1\xi_1$ outside, where medium 1 fills all space. The original tangential fields match on surface 1. Moving to the opposite side changes both by the same jump, so the complementary fields match too. They have no sources, because $\xi_2$ lies outside $V_1$ and does not enter $\Gamma_1\xi_1$. The vacuum region can neither supply nor absorb power, so the dissipation outside must be zero. As medium 1 is lossy, $E[\xi_1]=0$ everywhere outside $V_1$.

The integrals (5) and (6) therefore coincide for every vector in the trace:

$$\boxed{\tau=4\,{\rm Tr}[L_1W_{21}^\dagger L_2W_{21}]} \tag{7}$$

Reciprocity also gives $L_r^T=\Sigma L_r\Sigma$. Substituting $W_{12}=\Sigma W_{21}^T\Sigma$ in the trace for the reverse direction turns it into the transpose of (7), so $\tau_{12}=\tau_{21}$. The net power is

$$P=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,[n(T_1)-n(T_2)]\,\tau(\omega),$$

and vanishes at equal temperatures. For the opening pair, exchanging the wires changed $\tau$ by a relative $3\times10^{-16}$.

Uniform temperature is essential. If $\Theta$ varies within body 1, it stays inside the integral (3), and Poynting's theorem no longer supplies the weighted integral. Volume information is then needed again.

### Matrices for long wires

With the factor $e^{ik_zz}$, the Green function becomes

$$g=\frac{K_0(q\rho)}{2\pi},\qquad q^2=k_z^2-\varepsilon k_0^2,\quad {\rm Re}\,q\ge0,$$

where $\rho$ is the transverse distance; in vacuum with $|k_z|<k_0$, $q=-i\sqrt{k_0^2-k_z^2}$. Integrating the gradient term by parts gives

$$\int f^*\!\cdot\nabla\Big(\nabla\cdot\!\int gJ\Big)=-\int\!\!\int(\nabla_s\!\cdot f)^*g\,(\nabla_s'\!\cdot J).$$

Let $A$ contain $\int\!\int f_m^*\cdot f_n\,g$, let $Q$ contain the same integral with surface divergences, and let $K$ contain $\int f_m^*\cdot\nabla\times\int gf_n$. Then

$$G=\begin{pmatrix}i(k_0A-Q/\varepsilon k_0)&-K\\K&i(\varepsilon k_0A-Q/k_0)\end{pmatrix}.$$

The contour is divided into straight panels. Axial currents are constant on a panel and transverse currents are linear between nodes. The divergence $\partial_tJ_t+ik_zJ_z$ is then constant on each panel, and its two parts can cancel identically. This matters when the panel length $h$ is far below the wavelength: relative to $A$, the charge term carries a factor $1/(k_0h)^2$. For $k_0=0.2073$ µm$^{-1}$ and $h=0.1$ µm this is about 2300, so a spurious charge would be strongly amplified.

For touching panels, ordinary Gauss quadrature is inadequate. With panel coordinates $u,v$ measured from the common corner, the map $u=a$, $v=ab$, together with its mirror image, has Jacobian $a$. It removes the $1/\rho$ singularity of $\nabla g$. On a single panel $u=a$, $v=a(1-b)$ puts the logarithm of $g$ at the ends of the $a$ and $b$ intervals, where the substitutions $a=y^2$ and $b=y'^3$ weaken it. The principal-value curl term of a straight panel with itself is zero, since the separation is normal to $n$ and the tangents are parallel.

### Discretization error

On a finite mesh the field outside $V_1$ does not vanish completely. Subtracting (4) from (7), both with the same discrete $W$ and exact integrals, gives

$$\tau_{(7)}-\tau_{(4)}=4k_0\varepsilon_1''\sum_j\int_{\rm outside}|E_j^{\rm leak}|^2dV\ge0. \tag{8}$$

The replacement thus costs an error quadratic in the leaked field. It does not measure the error of $W$ itself, which both expressions share.

In the opening comparison the relative difference is $(7.62745-7.62653)/7.62653=1.2\times10^{-4}$. Its sign agrees with (8), but it is not a pure measurement of leakage: the dipole calculation also used finite volume quadrature and took absorption from the flux (1) instead of (2).

The error of $W$ was tested against a different solution. For two round wires of radius 1 µm with axes 3 µm apart, the fields were expanded in cylindrical waves of angular orders $-6$ to 6 about each axis and matched at the surfaces. The surface mesh had 40 panels per wire, with the polygon area set equal to that of the circle. At $k_z=0.6k_0$, where vacuum waves propagate, both methods give $\tau=5.194\times10^{-3}$. At $k_z=5k_0$, where they are evanescent, the values are $3.7924\times10^{-2}$ and $3.7920\times10^{-2}$, a relative difference of $1.3\times10^{-4}$. The series cut at order 6 is itself not converged much beyond this level: orders up to 8 raise the value at $0.6k_0$ from $5.1936\times10^{-3}$ to $5.1943\times10^{-3}$. The agreement established is therefore about $10^{-4}$ in both cases.

Weak absorption is a less favourable limit. Suppose ${\rm Re}\,\varepsilon_1>0$ and $k_z^2<{\rm Re}\,\varepsilon_1k_0^2$. A leaked wave in medium 1 then travels a distance proportional to $1/\varepsilon_1''$, so the product in (8) need not vanish as $\varepsilon_1''\to0$. Away from a sharp resonance, the true $\tau$ does vanish in proportion to $\varepsilon_1''$. The relative leakage error can therefore grow as $1/\varepsilon_1''$ on a fixed mesh. This estimate follows from (8); none of the cases computed here combines weak absorption with so small a $k_z$, so they do not probe it.

### Wide gaps and the range of $k_z$

Let $Z=G_0+G_1+G_2$. The lower-left block of $ZW=1$ is $Z_{21}W_{11}+Z_{22}W_{21}=0$, and the upper-left block gives $W_{11}=Z_{11}^{-1}(1-Z_{12}W_{21})$. Eliminating $W_{11}$,

$$W_{21}=-(Z_{22}-Z_{21}Z_{11}^{-1}Z_{12})^{-1}Z_{21}Z_{11}^{-1}.$$

The subtracted product describes repeated passages across the gap. When it is small, $W_{21}\approx-Z_{22}^{-1}Z_{21}Z_{11}^{-1}$ and $\tau$ is quadratic in the vacuum coupling $Z_{21}$. For $k_z>k_0$ and $qd\gg1$, where $d$ is the gap, that coupling falls as $e^{-qd}$ apart from algebraic factors, so $\tau$ falls as $e^{-2qd}$. This sets the upper end of the $k_z$ integration.

### Two InP wires near room temperature

Consider a rounded square of nominal width 500 nm and an ellipse measuring 400 nm along the line joining the wire axes and 600 nm perpendicular to it. The 24-panel polygons have a gap of 198 nm. A one-phonon Lorentz permittivity is used,

$$\varepsilon=\varepsilon_\infty\left(1+\frac{\nu_L^2-\nu_T^2}{\nu_T^2-\nu^2-i\gamma\nu}\right),$$

with $\varepsilon_\infty=9.6$, $\nu_T=304$, $\nu_L=345$ and $\gamma=4$ cm$^{-1}$. A long wire has $dk_z/2\pi$ axial modes per unit length. Since $\tau$ is even in $k_z$, the conductance per length is

$$\mathcal G=\int\frac{d\omega}{2\pi}\,k_B\frac{x^2e^x}{(e^x-1)^2}\,\frac1\pi\int_0^\infty\tau\,dk_z,\qquad x=\frac{\hbar\omega}{k_BT}.$$

The largest spectral value on the 2 cm$^{-1}$ grid is 1279 nW/(m K) per cm$^{-1}$, at 340 cm$^{-1}$. There $x=1.63$ at 300 K and the thermal factor is $0.805k_B$. With $d\omega/2\pi=c\,d\nu$, the weight is $0.805k_Bc=3.33\times10^{-13}$ W/K per cm$^{-1}$. Division gives

$$\frac1\pi\int_0^\infty\tau\,dk_z=\frac{1.279\times10^{-6}}{3.33\times10^{-13}}\ {\rm m}^{-1}=3.84\ \mu{\rm m}^{-1},$$

so the integral itself is 12.1 µm$^{-1}$. The largest transmission on the grid is 1.60; it may exceed one because the trace adds several current patterns. If this value also bounds $\tau$ between the sampled points of the propagating range, waves with $k_z<k_0=0.214$ µm$^{-1}$ supply at most $1.60\times0.214=0.34$ µm$^{-1}$, or 3% of the integral. The peak is then carried almost entirely by evanescent waves.

At the peak, $\varepsilon=-1.38+0.64i$. A simple case shows why a value near $-1$ matters. For a thin round wire at $k_z=0$, the static potential is proportional to $r^m\cos m\varphi$ inside and $r^{-m}\cos m\varphi$ outside. Continuity of the potential and of $\varepsilon\partial_r$ of it gives $\varepsilon m=-m$, so every order resonates at $\varepsilon=-1$. Shape, finite $k_z$ and coupling shift these resonances. Lower in the band the sampled values are 108 at 312 cm$^{-1}$, 92 at 320 and 111 at 328, in nW/(m K) per cm$^{-1}$. The dip between them is not a physical feature. At these more negative permittivities $\tau$ has narrow peaks in $k_z$, while successive $k_z$ points of the grid used here differ by a factor of 1.9. A peak may fall on a point or between two, so single values in this part of the spectrum can be wrong by tens of percent. On a grid eight times finer over the resonant range of $k_z$, the spectrum rises steadily, through about 70, 80, 95, 120 and 160 at 312, 316, 320, 324 and 328 cm$^{-1}$, good to a few percent. The sampled value at 312 is thus too high by more than half and that at 328 too low by about 30%.

Over 296–352 cm$^{-1}$ the conductance is 11.3 µW/(m K). One millimetre of wire pair with a 1 K difference thus exchanges about 11 nW. A blackbody strip as high as the square wire would give $4\sigma_{\rm SB}T^3\times503\ {\rm nm}=3.08$ µW/(m K). The ratio is 3.7, with the strip serving as a scale, not as a limit for wires.

### Integration errors and the real material

The $k_z$ integral was taken with 11 points equally spaced in $\ln k_z$, from 0.040 to 26.6 µm$^{-1}$. At the upper end $2qd$ is about 10.5, so the exponential factor is $3\times10^{-5}$. Using every second point changes the conductance by 0.41%. This applies to the band sum, where sampling errors at different frequencies largely cancel; it does not measure the error at a single frequency. At $k_z=5$ µm$^{-1}$, refining each wire from 24 to 40 panels changes the band integral by $-0.43\%$. This understates the mesh error at the spectral peak, where smooth contours give a value about 2% below the listed one.

The frequency step was not refined, but its error can be estimated. A resonance at fixed permittivity has half-width $w=\gamma/2=2$ cm$^{-1}$. The Fourier transform of a Lorentzian falls as $e^{-w|t|}$, and a sum with step $\delta$ adds the aliases at $t=\pm2\pi/\delta$. For $\delta=2$ cm$^{-1}$ the relative error is at most about $2e^{-2\pi}=0.4\%$. For a squared Lorentzian the extra factor $1+w|t|=1+2\pi$ raises this to 2.7%. Summing over $k_z$, which moves the resonances across the grid, should reduce it.

The InP parameters are rough typical values, and the material uncertainty exceeds the mesh error. With geometry and $k_z=5$ µm$^{-1}$ held fixed, raising the damping by 20% lowers the band integral by about 7%. This figure depends strongly on $k_z$: the same change gives about $+4\%$ at 1 µm$^{-1}$ and $-13\%$ at 10 µm$^{-1}$, and it lowers the conductance integrated over $k_z$ by about 2.5%. Residual carriers at $10^{16}$ cm$^{-3}$, added as a Drude term, raise the band integral at $k_z=5$ µm$^{-1}$ by about 2%. They also add exchange at frequencies below the band: about 4% of the band value at this $k_z$ and, in a quasi-static estimate, about 13% after integration over $k_z$. A uniform Drude term is itself doubtful here, because surface depletion can reach a depth comparable to the half-width of the wires. Intentionally doped InP can hold far more carriers, and these shifts should not be extrapolated to it. Without carriers, a coarse grid of frequencies outside the band gives a further 0.03% at $k_z=5$ µm$^{-1}$, but it steps over the steep tail just above 352 cm$^{-1}$; with that tail resolved the share is about 0.1%. The dispersion of bulk lattice vibrations enters through the squared ratio of lattice constant to gap, here $9\times10^{-6}$. Atomic-scale changes of the surface response can enter linearly in this ratio, which is $3\times10^{-3}$. Neither effect was computed.

Real wires may also sit in residual gas. In the free-molecular regime with full thermal accommodation, molecules strike unit area at the rate $p/\sqrt{2\pi mk_BT}$, and each diatomic molecule carries $3k_B\Delta T$ of excess energy. Treating the facing sides as parallel strips, nitrogen at 0.14 Torr conducts as much heat as the computed radiation. A vacuum well below this pressure is needed if radiation is to dominate across this gap. Supports, a substrate and temperature gradients inside the wires are outside the model, and their effect has not been estimated. The numerical output below lists the sampled spectrum and the separate checks.

## Calculated quantities

```
test wavenumber 330 1/cm, k0 = 0.2073 1/um
test permittivity -5.798 + 1.233 i
round wires: radius 1 um, axis distance 3 um
  kz/k0=0.6: T surface 5.19365e-03, multipole 5.19361e-03
  kz/k0=5.0: T surface 3.79244e-02, multipole 3.79195e-02
rounded square and ellipse, gap 0.5 um, kz = 1.5 1/um
  T from trace          7.62745e-02
  T from volume sources 7.62653e-02
  dipole sources 1728, unknowns 256
  Tr C1 / Tr L1 = 0.490 (inside / all space)
  reciprocity error 3.3e-16
InP: eps_inf 9.6, TO 304, LO 345 1/cm
InP damping 4 1/cm; temperature 300 K
wire 1 height 503.3 nm, mesh gap 197.7 nm
band 296 to 352 1/cm, step 2 1/cm
kz from 0.040 to 26.61 1/um, 11 values
nu (1/cm), spectral conductance (nW/(m K) per 1/cm):
  296  0.7104
  304  27.6
  312  108.1
  320  91.64
  328  110.9
  336  368.1
  344  266.7
  352  3.668
peak at 340 1/cm: 1279 nW/(m K) per 1/cm
permittivity at peak -1.380 + 0.644 i
k0 times gap at peak 0.0422
largest transmission on grid 1.6002
band conductance 1.128e+04 nW/(m K)
change with half the kz points 0.41 %
blackbody strip of wire-1 height 3082 nW/(m K)
wire pair / blackbody strip 3.659
checks at kz = 5 1/um, change of band integral:
  40 instead of 24 panels per wire -0.43 %
  damping raised by 20 %           -6.64 %
  carriers 1e+16 1/cm3         1.77 %
  outside the band (coarse grid)   0.03 %
(lattice constant / gap)^2 8.9e-06
N2 pressure of equal gas conduction 0.141 Torr
```
